# Magnesium–hydrogen pairing at fixed totals: the allowed root and its limits

Let a crystal contain a total density $M>0$ of magnesium acceptors and a total density $H>0$ of hydrogen, both held fixed, and let the two form neutral pairs of density $c$ by the reaction $\mathrm{Mg}^-+\mathrm{H}^+\rightleftharpoons(\mathrm{MgH})^0$. If all unpaired magnesium is $\mathrm{Mg}^-$, all unpaired hydrogen is $\mathrm{H}^+$, and the solution is dilute, mass action gives

$$(M-c)(H-c)=Kc,\qquad K=\frac{S}{g}\,e^{-E_b/\theta}.$$

This quadratic equation has one root in the physical range $0\le c\le\min(M,H)$:

$$c=\frac{2MH}{M+H+K+R},\qquad R=\sqrt{(M-H)^2+2K(M+H)+K^2}.$$

Here $S$ is the density of sites that a proton can occupy, $g$ the number of binding positions around one magnesium atom, and $E_b>0$ the energy gained when a distant proton moves next to $\mathrm{Mg}^-$. The algebra uses atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$, and $\theta$ is the thermal energy $k_BT$. Italic $M$ and $H$ are densities; upright symbols are chemical species.

The mass-action law follows from counting arrangements. Take a volume $V$ with $A=MV$ magnesium atoms, frozen on their lattice sites, and $B=HV$ mobile protons. Each magnesium atom binds at most one proton. Beyond the binding positions there are $F=(S-gM)V$ remote sites, all of equal energy. A state with $n$ pairs is built by choosing which $n$ magnesium atoms are paired, choosing one of $g$ positions at each, and placing the other $B-n$ protons on remote sites. Its total statistical weight is

$$w(n)=\binom{A}{n}g^n\binom{F}{B-n}e^{nE_b/\theta}.$$

Raising $n$ by one multiplies the first binomial by $(A-n)/(n+1)$ and the second by $(B-n)/(F-B+n+1)$. Hence

$$\frac{w(n+1)}{w(n)}=\frac{(A-n)(B-n)}{(n+1)(F-B+n+1)}\,g\,e^{E_b/\theta}.$$

The numerator falls with $n$ and the denominator grows, so the weight has a single peak, located where this ratio passes through one. For large numbers the added ones may be dropped. Setting the ratio to one and dividing by $V^2$ gives

$$(M-c)(H-c)=\frac{c}{g}\,(S-gM-H+c)\,e^{-E_b/\theta}.$$

In a dilute solution $S\gg gM+H$, the bracket on the right becomes $S$, and the stated law results. If a bound and a free proton have different vibrational partition functions $z_b$ and $z_f$, each pair carries an extra weight $z_b/z_f$, and $K$ is multiplied by $z_f/z_b$. The form of the equation does not change.

The peak differs slightly from the mean in a finite sample. In the dilute limit put $\kappa=KV$. The ratio of weights then reads $(n+1)\,\kappa\,w(n+1)=(A-n)(B-n)\,w(n)$, and summing over $n$ gives $\langle(A-n)(B-n)\rangle=\kappa\langle n\rangle$. With mean $\bar n$ and variance $\sigma^2$ this is

$$(A-\bar n)(B-\bar n)+\sigma^2=\kappa\bar n.$$

Let $n_0=cV$ be the root without $\sigma^2$. Near the peak the weight is Gaussian, with

$$\frac1{\sigma^2}=\frac1{A-n_0}+\frac1{B-n_0}+\frac1{n_0}=\frac{A+B-2n_0+\kappa}{\kappa n_0},$$

where $(A-n_0)(B-n_0)=\kappa n_0$ was used. The numerator on the right equals $RV$, as the solution below shows. It is also minus the slope of $(A-n)(B-n)-\kappa n$ at $n_0$, so to leading order

$$\bar n-n_0=\frac{\sigma^2}{RV}=\frac{Kc}{R^2}.$$

The volume has cancelled: the shift stays finite while $n_0$ grows with the sample. For 2000 magnesium atoms, 1000 protons, $2\times10^9$ remote sites, $g=4$ and $E_b/\theta=14$, direct summation of the weights puts the mean 0.0851 pairs above the root, and the formula gives the same to this accuracy. For a macroscopic density the correction is negligible.

Expanding the mass-action law and collecting terms gives

$$q(c)=c^2-(M+H+K)c+MH=0.$$

Equivalently, $q(c)=(M-c)(H-c)-Kc$, a form that makes the signs easy to read. At $c=0$, $q=MH>0$. At $c=\min(M,H)$ one factor of the product vanishes, so $q=-K\min(M,H)<0$. At $c=\max(M,H)$ the other factor vanishes, and $q=-K\max(M,H)<0$. For large $c$ the square dominates and $q>0$. One root therefore lies between zero and $\min(M,H)$, and another lies above $\max(M,H)$. A quadratic has no further roots, so the allowed one is unique. At the upper root both $M-c$ and $H-c$ are negative; their product is positive and satisfies mass action, but no material has negative densities of free reactants.

For the explicit form, the discriminant is

$$(M+H+K)^2-4MH=(M+H)^2-4MH+2K(M+H)+K^2=R^2,$$

because $(M+H)^2-4MH=(M-H)^2$. It is positive for $K>0$. The smaller root is $c=\tfrac12(M+H+K-R)$, which also gives $M+H+K-2c=R$, the relation used above. Multiplying and dividing by $M+H+K+R$ turns the numerator into $(M+H+K)^2-R^2=4MH$ and yields the stated formula. This form has no difference of nearly equal numbers when $K$ is large.

The density of free hydrogen, $h=H-c$, deserves its own formula, since for strong binding and $M\ge H$ it is a small difference of large numbers. Inserting $c=H-h$ into mass action gives $(M-H+h)h=K(H-h)$, or

$$h^2+(M-H+K)h-KH=0.$$

The product of its roots is $-KH<0$, so one root is positive. Its discriminant is $(M-H+K)^2+4KH=(M-H)^2+2K(M+H)+K^2=R^2$, the same as before. Rationalizing the positive root gives

$$h=\frac{-(M-H+K)+R}{2}=\frac{2KH}{M-H+K+R},$$

whose denominator is a sum of non-negative terms when $M\ge H$.

Three limits show the content of the result. For weak binding, $K\gg M+H$, the root $R$ tends to $K$ and $c\to MH/K$: few pairs form, in proportion to both reactants. For strong binding with excess magnesium, $K(M+H)\ll(M-H)^2$, $R$ tends to $M-H$ and

$$h\to\frac{KH}{M-H}.$$

Nearly all hydrogen is paired, and the remainder is thermally activated with energy $E_b$. For equal totals this limit never applies. There $R=\sqrt{4KM+K^2}$, and for $K\ll M$ one finds $h\to\sqrt{KM}$, activated with $E_b/2$. The reason is that dissociation is then the only source of both free partners, so their densities are equal and each is the square root of $Kc$, whereas excess magnesium fixes one of them.

The response to an error in $K$ follows by differentiating $q(c)=0$: $(2c-M-H-K)\,dc=c\,dK$. The bracket is $-R$, so

$$\frac{dc}{d\ln K}=-\frac{Kc}{R}.$$

With $S$, $g$ and $E_b$ fixed, $d\ln K/d\theta=E_b/\theta^2>0$, and heating breaks pairs.

Within the ideal model pairing does not alter the hole density $p$. Neutrality, with electrons neglected, requires $p+h=M-c$, and since $h=H-c$,

$$p=M-H.$$

A free proton compensates one acceptor by its charge; a bound proton removes one acceptor. If all acceptors are ionized, the two act alike. The equation also shows a limit of the model. For $H>M$ it would demand negative $p$, so electrons or other charge states must enter. The quadratic still has its unique root, but the assumed charges need fresh justification. From here on $M>H$.

Real acceptors are partly neutral. Measure energies upward from the valence-band edge, with Fermi level $E_F$ and acceptor level $E_a$. A neutral acceptor is given four states, so the ratio of neutral to ionized unpaired acceptors is $4e^{(E_a-E_F)/\theta}$. Non-degenerate holes obey $p=N_ve^{-E_F/\theta}$ with $N_v=2(m_h\theta/2\pi)^{3/2}$, where $m_h$ is the hole mass. Eliminating $E_F$ turns the ratio into

$$\frac{p}{p_1},\qquad p_1=\frac{N_v}{4}e^{-E_a/\theta}.$$

If $a$ is the density of $\mathrm{Mg}^-$, then $a(1+p/p_1)=M-c$. Mass action for the ionic reaction reads $ah=Kc$, hence

$$(M-c)(H-c)=K\left(1+\frac{p}{p_1}\right)c.$$

If the ionized fraction were constant, the closed formula would hold with this larger constant. In general $p=a-h$ depends on $c$, and the equation is no longer quadratic in $c$ with known coefficients.

The physical solution is nevertheless unique. At given $c$, the condition $a[1+(a-h)/p_1]=M-c$ fixes $a$. At $a=h$ its left side equals $H-c<M-c$, and for $a>h$ it increases with $a$, so there is one solution with $p=a-h>0$. Differentiating with respect to $c$, with $dh/dc=-1$, gives

$$\frac{da}{dc}=-\frac{p_1+a}{p_1+a+p}<0.$$

Both $a$ and $h$ thus fall as $c$ rises, while $Kc$ rises. At $c=0$ the product $ah$ is larger than $Kc$; at $c=H$ it is zero and smaller. The two sides cross once.

As an example take a magnesium-doped GaN film with $M=2.0\times10^{19}\ \mathrm{cm^{-3}}$ and $H=1.0\times10^{19}\ \mathrm{cm^{-3}}$, held at 800 K with a surface that hydrogen cannot cross. The material parameters are rough typical values. The lattice constants 0.319 and 0.519 nm give a hexagonal cell of volume $(\sqrt3/2)(0.319)^2(0.519)\ \mathrm{nm^3}$ with two GaN units. Four proton sites per unit make $S=1.75\times10^{23}\ \mathrm{cm^{-3}}$. With $g=4$, $E_b=0.70$ eV and $\theta=0.06894$ eV,

$$K=\frac{1.749\times10^{23}}{4}\,e^{-0.70/0.06894}=1.70\times10^{18}\ \mathrm{cm^{-3}}.$$

In units of $10^{18}\ \mathrm{cm^{-3}}$, $R=\sqrt{10^2+2(1.702)(30)+1.702^2}=14.32$, and

$$c=\frac{2(20)(10)}{20+10+1.702+14.32}=8.69.$$

The pair density is $8.7\times10^{18}\ \mathrm{cm^{-3}}$, or $8.7\times10^{-6}$ Å$^{-3}$, and 87% of the hydrogen is paired. Free hydrogen amounts to $1.3\times10^{18}\ \mathrm{cm^{-3}}$. The rejected root, $2.3\times10^{19}\ \mathrm{cm^{-3}}$, exceeds both totals.

With the totals and $E_b$ held fixed, the ideal law gives these densities in $\mathrm{cm^{-3}}$:

| $T$ (K) | $K$ | $c$ | $h$ |
|---|---|---|---|
| 300 | $7.6\times10^{10}$ | $1.00\times10^{19}$ | $7.6\times10^{10}$ |
| 600 | $5.8\times10^{16}$ | $9.94\times10^{18}$ | $5.7\times10^{16}$ |
| 800 | $1.7\times10^{18}$ | $8.69\times10^{18}$ | $1.3\times10^{18}$ |
| 1000 | $1.3\times10^{19}$ | $5.31\times10^{18}$ | $4.7\times10^{18}$ |

At the two lower temperatures $h$ nearly equals $K$, because $H/(M-H)=1$ for these totals. These two rows lie outside the premise of the ideal law: with the acceptor level and hole mass used below, only 2% and 24% of the unpaired magnesium is ionized at 300 and 600 K, free hydrogen rises to $3.4\times10^{12}$ and $2.3\times10^{17}\ \mathrm{cm^{-3}}$, and its apparent activation energy near 300 K is about 0.58 eV instead of $E_b$. By 1000 K almost half the hydrogen is free.

The binding energy is a sensitive input. At 800 K, $dc/d\ln K=-1.03\times10^{18}\ \mathrm{cm^{-3}}$, and a change of 0.1 eV shifts $\ln K$ by $0.1/0.06894=1.45$. Linear extrapolation would move the paired fraction by 0.15 either way, to 0.72 or to an impossible 1.02. The full formula gives 0.65 at 0.60 eV and 0.96 at 0.80 eV: over this range the response is steeper at weaker binding, while at stronger binding the paired fraction saturates towards one. For very weak binding the response falls off again, since $c\to MH/K$.

Partial ionization is a large correction. For $E_a=0.20$ eV and a hole mass of 1.5 electron masses, a numerical root search on the coupled equations finds that 46% of the unpaired magnesium is ionized and $p=3.3\times10^{18}\ \mathrm{cm^{-3}}$. The effective constant is $1.702/0.4558=3.73$ in units of $10^{18}\ \mathrm{cm^{-3}}$. The pair density drops to $7.7\times10^{18}\ \mathrm{cm^{-3}}$, and free hydrogen rises from 1.3 to $2.3\times10^{18}\ \mathrm{cm^{-3}}$.

Screening acts in the same direction. Mobile holes and protons, of total density $n_s=p+h$, surround a charge in a medium of relative permittivity $\epsilon_r$ with a cloud of radius $\lambda=\sqrt{\epsilon_r\theta/4\pi n_s}$. In linear theory the attraction $1/(\epsilon_r r)$ acquires the factor $e^{-r/\lambda}$. At small separation its strength is thereby reduced by

$$\Delta=\lim_{r\to0}\frac{1-e^{-r/\lambda}}{\epsilon_r r}=\frac1{\epsilon_r\lambda},$$

and $K$ is multiplied by $e^{\Delta/\theta}$. The same screening would also lower $E_a$, but here $E_a$ is kept at 0.20 eV. Acceptors that change their charge in response to the potential would shorten $\lambda$ further; they are left out of $n_s$. For $\epsilon_r=10$, solving this together with ionization gives $\lambda=2.4$ nm, $\Delta=0.060$ eV and $c=6.2\times10^{18}\ \mathrm{cm^{-3}}$, so 62% of the hydrogen is paired. Lowering $E_a$ by the same $\Delta$ gives 65%, with $\Delta=0.067$ eV. This is an estimate of size: the Coulomb length $\ell=1/(\epsilon_r\theta)=2.1$ nm is close to $\lambda$, while linear theory needs $\ell\ll\lambda$. The uniqueness argument above does not cover this screened equation.

Protons just outside the binding positions are also attracted, though the model calls them free. With the unscreened attraction, their weight relative to tight pairs is

$$\frac{S\int_{r_0}^{\ell/2}4\pi r^2e^{\ell/r}\,dr}{g\,e^{E_b/\theta}}=0.16$$

for a rough inner radius $r_0=0.40$ nm, by numerical quadrature; the value runs from 0.27 to 0.12 as $r_0$ goes from 0.30 to 0.50 nm. The upper limit is where $r^2e^{\ell/r}$ is smallest, a convention for separating loose pairs from free ions. Counting loose pairs as bound would raise the associated fraction, against the trend of screening.

The following omissions matter less here. Site filling, kept in the mass-action law before the dilute limit, raises $c$ by a fraction $6\times10^{-5}$. The Fermi–Dirac integral at the Fermi level of the partial-ionization solution lies 0.6% below the Boltzmann hole density. For a gap of 3.1 eV and an electron mass of 0.2, the electron-to-hole ratio is about $5\times10^{-18}$. Turning $\mathrm H^+$ into $\mathrm H^-$ takes two electrons, so their ratio is $e^{2(E_F-E_\pm)/\theta}$, where $E_\pm$ is the level at which both are equally abundant; a rough $E_\pm=2.0$ eV gives $2\times10^{-22}$.

At the temperature of use, pairing and compensation part ways. Suppose first that practically all hydrogen is paired at 300 K, leaving $M-H=10^{19}\ \mathrm{cm^{-3}}$ acceptors. Neutrality then gives $p=2.2\times10^{17}\ \mathrm{cm^{-3}}$, against $3.1\times10^{17}\ \mathrm{cm^{-3}}$ without hydrogen. For $p$ well below the acceptor density, $p\simeq\sqrt{p_1(M-H)}$, so halving the acceptors costs a factor near $\sqrt2$. If the same hydrogen stayed free, $a\simeq H$ and $a\,p/p_1\simeq M-H$ would give $p\simeq p_1(M-H)/H$. The paired result implies $p_1\simeq5\times10^{15}\ \mathrm{cm^{-3}}$, and this would also be the hole density, some forty times lower. This factor assumes the same $E_a$ in both cases. The free-proton case holds $10^{19}\ \mathrm{cm^{-3}}$ ionized acceptors, which lower the level: the rough estimate $\Delta E_a\approx2.2\,a^{1/3}/\epsilon_r$ gives 0.07 eV there against 0.02 eV in the paired case and shrinks the factor to about five. Within the dilute model, when only a small part of the acceptors is ionized in the absence of free protons, a bound proton is less harmful than a free one; by how much depends on how far the level shifts at this doping.

For real GaN films grown by metal-organic vapour deposition, the chosen magnesium density is in the usual range, while hydrogen at half the magnesium density is a choice; as-grown films can hold comparable amounts of both. The assumption that ordinary activation anneals break is fixed $H$, since they are meant to drive hydrogen out. With a hop length $d=0.30$ nm, attempt rate $\nu=10^{13}\ \mathrm{s^{-1}}$ and migration barrier $E_m=0.70$ eV, all rough, the free-proton diffusivity is $D=(d^2\nu/6)e^{-E_m/\theta}$. Since a fraction $h/H$ is mobile, a film of thickness $L=500$ nm would empty in a time of order $L^2H/(Dh)=0.3$ s at 800 K if its surface were open. The pair density would then fall towards zero instead of staying at $8.7\times10^{18}\ \mathrm{cm^{-3}}$. The closed model thus needs a surface barrier that holds hydrogen for much longer than the anneal.

Local equilibrium is easier to reach. If a proton leaves its pair in a single hop over the full barrier $E_b+E_m$, dissociation takes a time of order $e^{(E_b+E_m)/\theta}/\nu$, which is 66 µs at 800 K but $3\times10^{10}$ s, about a thousand years, at 300 K. Pairs once formed there hardly reopen, but capture of free protons is much faster. By detailed balance a free proton is captured in a time of order $(K/a)\,e^{(E_b+E_m)/\theta}/\nu$, where $a$ is the density of $\mathrm{Mg}^-$. At 300 K this is about 250 s for $a=10^{19}\ \mathrm{cm^{-3}}$ and three hours for $a=2.2\times10^{17}\ \mathrm{cm^{-3}}$. The long-range attraction spreads the climb out of a pair over several hops. Diffusion-limited capture in this attraction, with a contact radius of 0.3 nm, is 14 to 46 times faster than the single-hop estimate at 300 K, depending on screening, of which the attraction itself supplies a factor of 5 to 19; at fixed $K$ detailed balance shortens the dissociation time by the same factor. Even with the slower rates used here, protons still free after cooling would nearly all be paired within about a day. The room-temperature hole density also depends on the acceptor level, which heavy doping can lower: at 0.15 eV, with the same pairing, it becomes $5.7\times10^{17}\ \mathrm{cm^{-3}}$. Native donors and other hydrogen traps are left out, and donors would reduce the hole density further.

Numbers in the example were calculated in double precision.
